The blockade plateau of a donor with D⁺, D⁰ and D⁻ charge states

This guide derives the current through one donor when the bias is large enough to fill it once but too small to fill it twice. At each "Predict", cover the lines below it and write down your own answer first.

PREMISES AND CONVENTIONS

The donor is modelled on phosphorus in silicon. It has one spatial orbital, which holds up to two electrons of opposite spin.

- D⁺: no electron, energy 0.
- D⁰: one electron, spin up or down, energy ε.
- D⁻: two electrons, energy 2ε + U, with U > 0.

Adding the first electron therefore costs ε, and adding the second costs ε + U. There is no magnetic field, so ε is the same for both spins.

The donor is tunnel-coupled to a left lead L and a right lead R. The label q runs over the orbital states of both leads, σ is a spin, and σ′ is the spin opposite to σ. With n_σ = d†_σ d_σ, the Hamiltonian is

H = ε (n_↑ + n_↓) + U n_↑ n_↓ + Σ_qσ ε_q c†_qσ c_qσ + Σ_qσ (V_q c†_qσ d_σ + V_q* d†_σ c_qσ).

Further premises:

1. Electrons in the leads do not interact. Lead α has the Fermi function f_α(E) = 1/(exp[(E − μ_α)/kT] + 1), with T > 0.
2. The wide-band limit holds: Γ_α = 2π Σ_(q in α) |V_q|² δ(E − ε_q) does not depend on E, and the band edges lie at −W and +W with W → ∞. We write Γ = Γ_L + Γ_R.
3. The system is in a steady state that conserves spin and particle number: averages of operators that change the total spin component or the total number of electrons vanish.
4. One class of correlations is factorized, as specified in Step 3. In this guide the name Hubbard-I refers to that factorization.

The elementary charge e is positive. The current I is counted positive when electrons flow from L to R. In averages, n_σ also denotes the mean occupation; the context of operator or number makes the meaning plain.

STEP 1. THE EQUATION OF MOTION

For operators A and B that are odd in the fermion operators, define the retarded function

⟨⟨A; B⟩⟩(t) = −(i/ħ) θ(t) ⟨{A(t), B(0)}⟩,

and its transform ⟨⟨A; B⟩⟩(E) = ∫ dt exp(iEt/ħ) ⟨⟨A; B⟩⟩(t), where E carries a small positive imaginary part.

Predict: what do you get on applying iħ d/dt?

The derivative of the step function gives δ(t) ⟨{A, B}⟩. The derivative of A(t) gives the commutator, because iħ dA/dt = [A, H]. After the transform, an integration by parts turns iħ d/dt into E:

E ⟨⟨A; B⟩⟩ = ⟨{A, B}⟩ + ⟨⟨[A, H]; B⟩⟩.   (1)

We want G_σ(E) = ⟨⟨d_σ; d†_σ⟩⟩. Its first commutator is

[d_σ, H] = ε d_σ + U n_σ′ d_σ + Σ_q V_q* c_qσ.

The U term has created a new function, D_σ = ⟨⟨n_σ′ d_σ; d†_σ⟩⟩. It describes the motion of an electron of spin σ while the other spin is present. Equation (1) becomes

(E − ε) G_σ = 1 + U D_σ + Σ_q V_q* ⟨⟨c_qσ; d†_σ⟩⟩.   (2)

STEP 2. REMOVING THE LEAD FUNCTION

Predict: which equation does ⟨⟨c_qσ; d†_σ⟩⟩ obey, and is it closed?

The commutator is [c_qσ, H] = ε_q c_qσ + V_q d_σ, and {c_qσ, d†_σ} = 0. Hence

(E − ε_q) ⟨⟨c_qσ; d†_σ⟩⟩ = V_q G_σ.

It closes on G_σ because the leads do not interact. The last term of (2) is then Σ₀ G_σ, with

Σ₀ = Σ_q |V_q|²/(E − ε_q + i0) = (Γ/2π) ∫ dE′ 1/(E − E′ + i0).

The imaginary part of 1/(x + i0) is −π δ(x), which contributes −Γ/2. The principal value over the band is (Γ/2π) ln[(W + E)/(W − E)], which tends to 0 as W → ∞. Therefore Σ₀ = −iΓ/2, and

(E − ε + iΓ/2) G_σ = 1 + U D_σ.   (3)

No factorization has been made so far.

STEP 3. THE SECOND EQUATION AND THE DECOUPLING

Now take A = n_σ′ d_σ in (1). The inhomogeneous term is ⟨{n_σ′ d_σ, d†_σ}⟩ = n_σ′.

Predict: tunnelling can act on two places in the product n_σ′ d_σ. Which two kinds of term result?

Tunnelling can move the electron of spin σ, which turns d_σ into c_qσ. It can also change the number n_σ′. Collect the second kind in the operator

K_σ′ = [n_σ′, H] = Σ_q (V_q* d†_σ′ c_qσ′ − V_q c†_qσ′ d_σ′).

The commutator is then

[n_σ′ d_σ, H] = (ε + U) n_σ′ d_σ + Σ_q V_q* n_σ′ c_qσ + K_σ′ d_σ.

The energy ε + U appears because n_σ′ n_σ′ = n_σ′: an electron that finds the other spin present pays U.

The function with n_σ′ c_qσ is new as well, so we also need its commutator:

[n_σ′ c_qσ, H] = ε_q n_σ′ c_qσ + V_q n_σ′ d_σ + K_σ′ c_qσ,

with {n_σ′ c_qσ, d†_σ} = 0.

The terms with K_σ′ would generate further functions. Here premise 4 enters. We replace K_σ′ by its average:

⟨⟨K_σ′ d_σ; d†_σ⟩⟩ → ⟨K_σ′⟩ G_σ,
⟨⟨K_σ′ c_qσ; d†_σ⟩⟩ → ⟨K_σ′⟩ ⟨⟨c_qσ; d†_σ⟩⟩.

Predict: what is ⟨K_σ′⟩ in a steady state?

It is zero. The Heisenberg equation gives iħ d⟨n_σ′⟩/dt = ⟨[n_σ′, H]⟩ = ⟨K_σ′⟩, and a steady occupation has no time derivative. Averages that would pair an operator of spin σ with one of spin σ′ vanish by conservation of spin and of particle number, so they add nothing to the factorized form.

What is lost is the correlation between the motion of one spin and the fluctuating transfer of the other. What is kept is the tunnelling of spin σ at a given presence or absence of σ′.

The remaining equations are

(E − ε_q) ⟨⟨n_σ′ c_qσ; d†_σ⟩⟩ = V_q D_σ,
(E − ε − U) D_σ = n_σ′ + Σ_q V_q* ⟨⟨n_σ′ c_qσ; d†_σ⟩⟩.

The sum over q is the one from Step 2, so it equals −(iΓ/2) D_σ. Thus

(E − ε − U + iΓ/2) D_σ = n_σ′.   (4)

STEP 4. THE TWO-PEAK GREEN FUNCTION

Write z = E − ε + iΓ/2. Equations (3) and (4) give

G_σ = 1/z + U n_σ′/[z (z − U)].

Predict: how does the second term split into partial fractions?

Since U/[z (z − U)] = 1/(z − U) − 1/z, we obtain

G_σ(E) = (1 − n_σ′)/(E − ε + iΓ/2) + n_σ′/(E − ε − U + iΓ/2).   (5)

The first peak is the transition D⁺ ↔ D⁰, weighted by the probability that the other spin is absent. The second is D⁰ ↔ D⁻, weighted by the probability that it is present. For U = 0 the two merge into 1/(E − ε + iΓ/2), the result without interaction.

The spectral function A_σ = −2 Im G_σ is

A_σ(E) = (1 − n_σ′) ℓ(E − ε) + n_σ′ ℓ(E − ε − U), with ℓ(x) = Γ/(x² + Γ²/4).

Because ∫ dx ℓ(x) = 2π, the integral of A_σ/2π is (1 − n_σ′) + n_σ′ = 1.

The occupation n_σ′ is still unknown. Out of equilibrium the two leads compete to set it, so we need the current formula before we can find it.

STEP 5. OCCUPATION AND CURRENT FROM THE LEADS

Let G^<_σ(t) = (i/ħ) ⟨d†_σ(0) d_σ(t)⟩, so that n_σ = −i ∫ (dE/2π) G^<_σ(E). The Meir–Wingreen formula holds for noninteracting leads, each with its own Fermi function, coupled by the tunnelling term of H to a region with interactions. For the rate J_ασ at which electrons of spin σ enter the donor from lead α, it gives

J_ασ = (Γ_α/ħ) ∫ (dE/2π) [f_α A_σ + i G^<_σ].

Since Γ_α does not depend on energy, the last term integrates to −n_σ:

J_ασ = (Γ_α/ħ) [∫ (dE/2π) f_α A_σ − n_σ].   (6)

The lead offers electrons where the donor has spectral weight, and the donor returns them in proportion to its occupation.

Predict: which condition fixes n_σ?

In the steady state J_Lσ + J_Rσ = 0. Inserting (6) and solving,

n_σ = ∫ (dE/2π) A_σ (Γ_L f_L + Γ_R f_R)/Γ.   (7)

Now put (7) back into J_Lσ. The combination f_L − (Γ_L f_L + Γ_R f_R)/Γ equals Γ_R (f_L − f_R)/Γ. With I = e (J_L↑ + J_L↓),

I = (e/ħ) (Γ_L Γ_R/Γ) Σ_σ ∫ (dE/2π) (f_L − f_R) A_σ.   (8)

STEP 6. SELF-CONSISTENCY

Each peak enters (7) and (8) through the part of its weight that a lead fills. For the lower peak this is

w_α = ∫ (dE/2π) ℓ(E − ε) f_α(E).

Let w′_α be the same quantity with ε replaced by ε + U. The factor ℓ/2π is the derivative of 1/2 + (1/π) arctan[2(E − ε)/Γ]. Integrate by parts and set x = (E − μ_α)/kT. The boundary terms vanish, and

w_α = ∫ dx {1/2 + (1/π) arctan[2(μ_α + kT x − ε)/Γ]} / [4 cosh²(x/2)].   (9)

Define a = (Γ_L w_L + Γ_R w_R)/Γ and b = (Γ_L w′_L + Γ_R w′_R)/Γ. Equation (7) becomes a pair of linear equations:

n_↑ = (1 − n_↓) a + n_↓ b,
n_↓ = (1 − n_↑) a + n_↑ b.

Predict: could the two spins have different occupations?

Subtract the equations: (n_↑ − n_↓)(1 − a + b) = 0. For T > 0 the Fermi functions lie strictly between 0 and 1, and so do a and b. The second factor is then positive, which forces n_↑ = n_↓ = n. Either equation gives

n = a/(1 + a − b).   (10)

The current follows from (8):

I = (2e/ħ) (Γ_L Γ_R/Γ) [(1 − n)(w_L − w_R) + n (w′_L − w′_R)].   (11)

STEP 7. THE PLATEAU

Let the left lead be the source, and order the energies as

μ_R < ε < μ_L < ε + U.

Keep these energies fixed and let Γ and kT tend to zero, with the ratio Γ_L/Γ_R held fixed.

Predict: what are the four filled weights?

At each fixed x, the curly bracket in (9) tends to 1 when μ_α lies above the level and to 0 when it lies below. The bracket stays between 0 and 1, and 1/[4 cosh²(x/2)] has integral 1, so the limit may be taken under the integral by dominated convergence. Hence w_L → 1, while w_R, w′_L and w′_R → 0. This gives a → Γ_L/Γ and b → 0, and (10) yields

n = (Γ_L/Γ)/(1 + Γ_L/Γ) = Γ_L/(2Γ_L + Γ_R).   (12)

Then 1 − n = Γ/(2Γ_L + Γ_R). In (11) the factor Γ cancels, and the leading form of the current is

I_plateau = 2e Γ_L Γ_R/[ħ (2Γ_L + Γ_R)].   (13)

Neither μ_L nor μ_R appears in (13). Within the stated ordering and limit, changing the bias leaves the current unchanged: this is the plateau.

STEP 8. COMPARISON WITH SATURATION

Raise μ_L above ε + U while μ_R stays below ε.

Predict: does n matter for the current now?

Both peaks are in the window, so w_L and w′_L tend to 1, and w_R and w′_R tend to 0. The square bracket in (11) becomes (1 − n) + n = 1, whatever n is:

I_sat = 2e Γ_L Γ_R/(ħΓ).   (14)

The ratio of the two currents is

I_plateau/I_sat = (Γ_L + Γ_R)/(2Γ_L + Γ_R).   (15)

For Γ_L = Γ_R the ratio is 2/3. For Γ_L much larger than Γ_R it tends to 1/2, and for Γ_L much smaller than Γ_R it tends to 1.

STEP 9. AN INDEPENDENT COUNT

Let us check (13) with a rate equation. Let p₀ be the probability of D⁺ and p₁ that of D⁰ with either spin. D⁻ is excluded in the plateau window. Golden-rule tunnelling fills D⁺ at the rate Γ_L/ħ for each of two spins and empties D⁰ at the rate Γ_R/ħ.

Predict: write the balance before reading it.

In the steady state 2Γ_L p₀ = Γ_R p₁, with p₀ + p₁ = 1. Hence

p₀ = Γ_R/(2Γ_L + Γ_R), p₁ = 2Γ_L/(2Γ_L + Γ_R).

The current e Γ_R p₁/ħ is (13), and p₁ = 2n agrees with (12). The factor 2 beside Γ_L thus counts the two spins that can enter, while one electron at a time can leave.

A trap lies here: the weight 1 − n in (5) is not p₀. It is the probability that one chosen spin is absent, which is p₀ + p₁/2. The empty donor has probability 1 − 2n.

STEP 10. NUMERICAL ILLUSTRATION

Consider a model donor in silicon with the D⁺, D⁰ and D⁻ states defined above. Its parameters are assumed, so the results belong to the model. Energies are measured from the midpoint between μ_L and μ_R, and the levels are held fixed as the bias changes.

- Assumed first addition energy: ε = 2 meV.
- Assumed interaction: U = 40 meV.
- Assumed couplings: Γ_L = 0.02 meV and Γ_R = 0.01 meV.
- Given temperature: 4 K, so kT = 0.345 meV.
- Given bias: 0.02 V, so μ_L = 10.0 meV and μ_R = −10.0 meV.

The second addition energy is ε + U = 42.0 meV. The lower level is inside the window and the upper one is above it, as Step 7 requires.

Predict: the source is coupled more strongly than the drain. Will the ratio to saturation lie above or below 2/3?

Equation (12) gives n = 0.400 for each spin. The donor is in D⁰ with probability 0.800 and in D⁺ with probability 0.200. Equation (13) gives

I_plateau = 1.95 × 10⁻⁹ A.

At a bias of 0.1 V, μ_L is 50.0 meV and lies above ε + U. Equation (14) then gives I_sat = 3.25 × 10⁻⁹ A. The ratio is 0.600, below 2/3, because electrons enter quickly and then block the donor while they wait to leave.

To see what finite Γ and kT do, evaluate (9), (10) and (11) directly at the lower bias. They give n = 0.3999 and I = 1.946 × 10⁻⁹ A, which differs from the plateau formula by 0.085 percent.

Finally, reverse the lower bias. The right lead becomes the source, so Γ_L and Γ_R change places in (13). The magnitude of the current becomes 2.43 × 10⁻⁹ A, or 0.750 of saturation. The weaker contact now fills the donor and the stronger one empties it, so the donor is blocked for a smaller part of the time and the plateau is higher.